# Power and linewidth of a nonlinear spin-torque auto-oscillator

**Conventions.** The complex amplitude is $c=\sqrt p\,e^{i\varphi}$, with dimensionless power $p=|c|^2$. It obeys

$$\dot c=-i\omega(p)c-\Gamma_+(p)c+\Gamma_-(p)c+f(t),$$

$$\omega=\omega_0+Np,\qquad \Gamma_+=\Gamma_G(1+Qp),\qquad \Gamma_-=\sigma I(1-p).$$

The rates $\Gamma_\pm$ refer to amplitude, so power changes at twice these rates. The constants $\Gamma_G$ and $\sigma$ are positive, $Q\ge 0$, and $N$ is real. The noise $f$ is complex, circular, Gaussian and white:

$$\langle f(t)f^*(t')\rangle=2D\,\delta(t-t'),\qquad \langle f(t)f(t')\rangle=0.$$

Its real and imaginary parts are therefore independent, each with correlation $D\,\delta(t-t')$. The linewidth $\Delta\omega$ is a full width at half maximum in angular frequency, and $\Delta f=\Delta\omega/2\pi$.

## Problem 1. Threshold and stationary power

Without noise, find the critical current $I_c$ and the stable stationary power for $\zeta=I/I_c>1$.

**Solution.** From $\dot p=2\,\mathrm{Re}(c^*\dot c)$,

$$\dot p=-2p\,[\Gamma_+(p)-\Gamma_-(p)].$$

Near $p=0$ the power grows if $\sigma I>\Gamma_G$. Hence $I_c=\Gamma_G/\sigma$ and $\sigma I=\zeta\Gamma_G$. Inserting this gives

$$\dot p=-2p\,\Gamma_G\,[(\zeta+Q)p-(\zeta-1)].$$

The nonzero stationary solution is

$$\boxed{p_0=\frac{\zeta-1}{\zeta+Q}}$$

For $\zeta>1$ the bracket is negative below $p_0$ and positive above it. Any positive power thus moves towards $p_0$, which is stable. Since $1-p_0=(1+Q)/(\zeta+Q)>0$, the stationary power $p_0$ is below 1 for every $\zeta>1$.

The damping at the operating point follows by substitution:

$$\Gamma_+(p_0)=\Gamma_G\frac{\zeta(1+Q)}{\zeta+Q}.$$

## Problem 2. Power relaxation and the nonlinearity parameter

Linearise the power equation about $p_0$. Express the relaxation rate and the parameter

$$\nu=\frac{N}{d\Gamma_+/dp-d\Gamma_-/dp}$$

through $\zeta$ and $Q$.

**Solution.** Set $p=p_0+\delta p$. The bracket $\Gamma_+-\Gamma_-$ vanishes at $p_0$, so only its derivative contributes:

$$\delta\dot p=-2\Gamma_p\,\delta p,\qquad \Gamma_p=p_0\left(\frac{d\Gamma_+}{dp}-\frac{d\Gamma_-}{dp}\right).$$

The derivatives are $d\Gamma_+/dp=\Gamma_GQ$ and $d\Gamma_-/dp=-\zeta\Gamma_G$. Their difference is $\Gamma_G(\zeta+Q)$, and therefore

$$\Gamma_p=\Gamma_G(\zeta-1),\qquad \nu=\frac{N}{\Gamma_G(\zeta+Q)}=\frac{Np_0}{\Gamma_p}.$$

A small power deviation thus decays at the rate $2\Gamma_p=2\Gamma_G(\zeta-1)$, and $\nu$ is the ratio of the frequency shift $Np_0$ to half this rate.

## Problem 3. Energy scale and thermal noise of a vortex

A vortex core at $(X,Y)$ in a disc of radius $R$ has $c=(X+iY)/R$. Its potential energy is $U(p)$. With the core polarity that gives the rotation $e^{-i\omega t}$, Thiele's equation without damping and torque reads

$$G\dot X=\frac{\partial U}{\partial Y},\qquad G\dot Y=-\frac{\partial U}{\partial X},\qquad G=\frac{2\pi LM_s}{\gamma}.$$

Here $L$ is the disc thickness, $M_s$ the saturation magnetisation, and $\gamma$ the positive gyromagnetic ratio in $\mathrm{rad\,s^{-1}\,T^{-1}}$. Find $U'(p)$, then the noise strength $D$ at temperature $T$.

**Solution.** Since $p=(X^2+Y^2)/R^2$, the first equation becomes $\dot X=2U'(p)Y/(GR^2)$. The rotation $e^{-i\omega t}$ requires $\dot X=\omega Y$. Comparison gives

$$U'(p)=\lambda\omega(p),\qquad \lambda=\frac{GR^2}{2}.$$

At zero current the bath must produce the Boltzmann density $P\propto e^{-U/k_BT}$ in the $XY$ plane. Each component of $c$ has diffusion coefficient $D/2$. For power-dependent $D$, the noise is interpreted so that the diffusive flux is $-(D/2)$ times the gradient of $P$. With $r=|c|$ and $\partial P/\partial r=2r\,dP/dp$, the radial flux is

$$J_r=-r\left(\Gamma_+P+D\frac{dP}{dp}\right).$$

Setting $J_r=0$ and using $dP/dp=-U'P/k_BT$ gives

$$D(p)=\Gamma_+(p)\frac{k_BT}{\lambda\omega(p)}.$$

Define the energy scale $E(p)=pU'(p)=\lambda\omega(p)p$. Then

$$\frac{D(p_0)}{p_0}=\Gamma_+(p_0)\frac{k_BT}{E(p_0)}.$$

With $U(0)=0$, integration gives $U=\lambda(\omega_0p+Np^2/2)$. Thus $E-U=\lambda Np^2/2$, and the two energies coincide for $N=0$.

In what follows the current is assumed to add no noise, so this $D$ also holds under drive.

## Problem 4. Phase diffusion

To first order in the noise, find the variance $V(t)$ of the phase change in time $t$ about the steady rotation at $\omega_g=\omega(p_0)$.

**Solution.** Write $\psi=\varphi+\omega_gt$ and $fe^{-i\varphi}=f_r+if_i$. Circular white noise keeps its statistics under this rotation. To first order, $D$ is evaluated at $p_0$, and noise-induced drifts, which are proportional to $D$, are dropped:

$$\delta\dot p=-2\Gamma_p\delta p+2\sqrt{p_0}\,f_r,\qquad \dot\psi=-N\delta p+\frac{f_i}{\sqrt{p_0}}.$$

The stationary power variance is

$$\langle\delta p^2\rangle=\int_0^\infty4p_0D\,e^{-4\Gamma_ps}\,ds=\frac{p_0D}{\Gamma_p},$$

and the correlation at delay $s$ carries the further factor $e^{-2\Gamma_p|s|}$.

The direct noise $f_i$ contributes $Dt/p_0$ to $V$. The power fluctuations contribute

$$2N^2\frac{p_0D}{\Gamma_p}\int_0^t(t-s)e^{-2\Gamma_ps}ds
=\frac{D}{p_0}\nu^2\left[t-\frac{1-e^{-2\Gamma_pt}}{2\Gamma_p}\right].$$

Because $f_r$ and $f_i$ are independent, the contributions add:

$$V(t)=\frac{D}{p_0}\left[(1+\nu^2)t-\nu^2\frac{1-e^{-2\Gamma_pt}}{2\Gamma_p}\right].$$

For $\Gamma_pt\gg1$ the phase diffuses at the rate $(1+\nu^2)D/p_0$. The factor $1+\nu^2$ is the sum of direct phase noise and power noise converted to phase noise.

## Problem 5. Linewidth far above threshold

Obtain the linewidth from $V(t)$, and state in terms of small parameters what "far above threshold" means.

**Solution.** Define

$$a=\frac{\langle\delta p^2\rangle}{p_0^2}=\frac{D}{p_0\Gamma_p},\qquad b=\frac{\nu^2a}{4}.$$

The premises are $a\ll1$ and $b\ll1$. The first makes relative power fluctuations small. The covariance of $\delta p(0)/(2p_0)$ with the later phase change has magnitude at most $|\nu|a/4$. Since $2|\nu|\le1+\nu^2$, this bound is no larger than $a/8+b/2$, so it is small as well. The amplitude may then be set to $\sqrt{p_0}$ in the correlation function.

The phase change is Gaussian, hence $\langle e^{i[\psi(t)-\psi(0)]}\rangle=e^{-V(t)/2}$. For $t>0$,

$$\langle c(t)c^*(0)\rangle\simeq p_0e^{-i\omega_gt}e^{-\Delta\omega\,t/2}\exp\left[b\left(1-e^{-2\Gamma_pt}\right)\right],$$

with $\Delta\omega=(1+\nu^2)D/p_0$. The last factor lies between 1 and $e^b$ and is replaced by 1. The Fourier transform of the remaining exponential is proportional to

$$\frac{\Delta\omega/2}{(\omega-\omega_g)^2+(\Delta\omega/2)^2},$$

which falls to half its peak at $\omega-\omega_g=\pm\Delta\omega/2$. With the noise strength from Problem 3,

$$\boxed{\Delta\omega=(1+\nu^2)\,\Gamma_+(p_0)\frac{k_BT}{E(p_0)}}$$

Substitution of $p_0$, $\Gamma_+$ and $\nu$ gives the explicit form

$$\Delta\omega=\Gamma_G\frac{\zeta(1+Q)}{\zeta-1}\frac{k_BT}{\lambda\omega_g}\left[1+\frac{N^2}{\Gamma_G^2(\zeta+Q)^2}\right].$$

The small parameter becomes

$$a=\frac{\zeta(1+Q)}{(\zeta-1)^2}\frac{k_BT}{\lambda\omega_g}.$$

At fixed $\omega_g$ it falls as $\zeta$ increases, because $\zeta/(\zeta-1)^2=1/(\zeta-1)+1/(\zeta-1)^2$. Near threshold it grows without bound, and the premise $a\ll1$ is lost.

## Problem 6. FeB vortex gyrotropic oscillator

A model FeB disc has radius 150 nm and thickness 5 nm. It generates at 300 MHz, at temperature 300 K and current ratio $\zeta=$ 2. The assumed model parameters are:

| Parameter | Assumed value |
|---|---|
| $M_s$ | 10⁶ A/m |
| $g$ factor, with $\gamma=g\mu_B/\hbar$ | 2 |
| $\Gamma_G$ | 2 × 10⁷ s⁻¹ |
| $Q$ | 1 |
| $N/2\pi$ | 30 MHz |

The antidamping law $\sigma I(1-p)$ is likewise assumed for this vortex.

(a) Find the power, the orbit radius and the small-amplitude frequency.
(b) Find the linewidth and check the premises.
(c) Find the linewidth at $\zeta=$ 3, with the small-amplitude frequency and all other parameters unchanged.

**Solution (a).** The power is $p_0=$ 0.333. The core orbit has radius $R\sqrt{p_0}=$ 86.6 nm. The small-amplitude frequency is

$$\frac{\omega_0}{2\pi}=\frac{\omega_g-Np_0}{2\pi},$$

which equals 290 MHz.

**Solution (b).** The intermediate values are:

| Quantity | Value |
|---|---|
| $G$ | 1.79 × 10⁻¹³ kg/s |
| $\lambda=GR^2/2$ | 2.01 × 10⁻²⁷ J s |
| $E(p_0)=\lambda\omega_gp_0$ | 1.26 × 10⁻¹⁸ J |
| $k_BT/E(p_0)$ | 0.00328 |
| $\Gamma_+(p_0)$ | 2.67 × 10⁷ s⁻¹ |
| $\Gamma_p$ | 2.00 × 10⁷ s⁻¹ |
| $\nu$ | 3.14 |
| $1+\nu^2$ | 10.9 |

The full linewidth is $\Delta\omega=$ 9.51 × 10⁵ s⁻¹, or

$\Delta f=$ **151 kHz**.

Direct phase noise alone, obtained by setting $\nu=0$ in the linewidth formula at the same $E(p_0)$, would give 13.9 kHz. The conversion of power noise therefore supplies the fraction $\nu^2/(1+\nu^2)=$ 0.908 of the model's linewidth.

The small parameters are $a=$ 0.00437 and $b=$ 0.0108, both below 1/50. As a check on the replacement made in Problem 5, the transform of $e^{-V/2}$ is evaluated with its last factor retained. At an offset $\Delta\omega/2$ its value is 0.4999 of the peak, in agreement with the half-maximum condition.

**Solution (c).** At the higher current the power is 0.500, and the generation frequency $\omega_0/2\pi+Np_0/2\pi$ is 305 MHz. The nonlinearity parameter becomes 2.36. The explicit linewidth formula then gives $\Delta f=$ **67.3 kHz**.

The line is narrower than in (b). Three factors in the explicit formula decrease with current for these parameters: $\zeta/(\zeta-1)$, $1/\omega_g$ and $1+\nu^2$.